# The diamond sp3 Hamiltonian at L: symmetry, parity and bond scaling: a numerical check

```python
"""Diamond sp3 nearest-neighbour tight binding at L, k = (pi/a)(1,1,1).
Result under test: two twofold levels Ep +- (Vxx+Vxy)/2, and four levels from
two 2x2 s-p blocks (sigma = +1, -1) of opposite inversion parity:
  diagonal Es + sigma*Vss/2 and Ep - sigma*(Vxx/2 - Vxy),
  off-diagonal sigma*sqrt(3)*Vsp/2.
Es, Ep: orbital energies. Vss = 4 ss, Vsp = 4 sp/sqrt(3),
Vxx = 4(pps + 2 ppp)/3, Vxy = 4(pps - ppp)/3, where ss, sp, pps, ppp are the
two-centre couplings of one bond. Energies in eV; positions in units of the
cubic edge a; wavevectors in units of 2 pi/a. Spin is left out unless stated.
"""
import itertools
import numpy as np
from scipy import constants as const

BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
SECOND = np.array([v for v in itertools.product([-0.5, 0, 0.5], repeat=3)
                   if np.count_nonzero(v) == 2])
L_POINT = np.array([0.5, 0.5, 0.5])


def bond_matrix(vector, V, star=0.0):
    """Two-centre couplings; orbitals s, px, py, pz, excited s."""
    ss, sp, pps, ppp = V
    n = vector / np.linalg.norm(vector)
    t = np.zeros((5, 5))
    t[0, 0] = ss
    t[0, 1:4], t[1:4, 0] = sp * n, -sp * n
    t[4, 1:4], t[1:4, 4] = star * n, -star * n
    t[1:4, 1:4] = ppp * np.eye(3) + (pps - ppp) * np.outer(n, n)
    return t


def bloch(k, Es, Ep, V, fraction=0.0, star=None):
    """Bloch Hamiltonian; fraction scales second-neighbour couplings;
    star = (energy, coupling to p) adds an excited s orbital."""
    size = 4 if star is None else 5
    e_star, v_star = (0.0, 0.0) if star is None else star
    ac = sum(np.exp(2j * np.pi * k @ d) * bond_matrix(d, V, v_star)
             for d in BONDS)[:size, :size]
    same = np.diag([Es, Ep, Ep, Ep, e_star]).astype(complex)
    if fraction:
        for r in SECOND:
            same += fraction * np.exp(2j * np.pi * k @ r) * bond_matrix(r, V)
    same = same[:size, :size]
    return np.block([[same, ac], [ac.conj().T, same]])


def lattice_sums(V):
    ss, sp, pps, ppp = V
    return (4 * ss, 4 * sp / np.sqrt(3), 4 * (pps + 2 * ppp) / 3,
            4 * (pps - ppp) / 3)


def derived_levels(Es, Ep, V, shift_t=0.0, shift_l=0.0):
    """Derived formula: rows (energy, s weight, sigma), sorted by energy.
    Optional shifts of the transverse and longitudinal p energies."""
    Vss, Vsp, Vxx, Vxy = lattice_sums(V)
    rows = []
    for sigma in (1, -1):
        rows += [(Ep + shift_t - sigma * (Vxx + Vxy) / 2, 0.0, sigma)] * 2
        s_diag = Es + sigma * Vss / 2
        p_diag = Ep + shift_l - sigma * (Vxx / 2 - Vxy)
        c2 = 3 * Vsp**2 / 4
        root = np.sqrt(((s_diag - p_diag) / 2)**2 + c2)
        for sign in (-1, 1):
            energy = (s_diag + p_diag) / 2 + sign * root
            rows.append((energy, c2 / (c2 + (energy - s_diag)**2), sigma))
    return np.array(sorted(rows))


# Random parameters: full diagonalization against the derived levels
rng = np.random.default_rng(7)
worst = 0.0
for _ in range(200):
    Es_r, Ep_r = rng.normal(size=2) * 5
    V_r = rng.normal(size=4) * 3
    numeric = np.linalg.eigvalsh(bloch(L_POINT, Es_r, Ep_r, V_r))
    worst = max(worst, np.max(abs(numeric - derived_levels(Es_r, Ep_r, V_r)[:, 0])))
assert worst < 1e-10

# Example: round parameters with the bond length of silicon. The bands differ from
# silicon's: the lowest conduction level is at L, not near X, and at the zone
# centre the antibonding s level lies below the antibonding p triplet, not above
bond_nm = 0.235
Es, Ep = -7.0, 0.0
ETA = np.array([-1.3, 1.4, 2.2, -0.6])


def energy_unit(d_nm):
    return const.hbar**2 / (const.m_e * (d_nm * 1e-9)**2) / const.e


unit = energy_unit(bond_nm)
V = ETA * unit
Vss, Vsp, Vxx, Vxy = lattice_sums(V)
T = (Vxx + Vxy) / 2
table = derived_levels(Es, Ep, V)
levels, weights = table[:, 0], table[:, 1]
H_L = bloch(L_POINT, Es, Ep, V)
numeric, vectors = np.linalg.eigh(H_L)
assert np.allclose(numeric, levels, atol=1e-10)
assert np.allclose(np.sum(abs(vectors[[0, 4]])**2, axis=0), weights, atol=1e-10)

# Real-space periodic cluster of 2x2x2 primitive cells with explicit inversion
cells = list(itertools.product([0, 1], repeat=3))
index = {(c, atom): 4 * (2 * i + atom) for i, c in enumerate(cells)
         for atom in (0, 1)}
cell_steps = np.array([[0, 0, 0], [-1, 0, 0], [0, -1, 0], [0, 0, -1]])
H_real = np.zeros((64, 64))
U = np.zeros((64, 8))
for c in cells:
    for atom in (0, 1):
        i = index[c, atom]
        H_real[i:i+4, i:i+4] = np.diag([Es, Ep, Ep, Ep])
        U[i:i+4, 4*atom:4*atom+4] = (-1)**sum(c) * np.eye(4) / np.sqrt(8)
    for d, step in zip(BONDS, cell_steps):
        i = index[c, 0]
        j = index[tuple(int(x) for x in (np.array(c) + step) % 2), 1]
        t = bond_matrix(d, V)[:4, :4]
        H_real[i:i+4, j:j+4] += t
        H_real[j:j+4, i:i+4] += t.T
h_cluster = U.T @ H_real @ U
assert np.allclose(H_real @ U, U @ h_cluster)
parity_levels = {}
for name, step, relation in (("[111]", cell_steps[0], -1),
                             ("oblique", cell_steps[1], 1)):
    inversion = np.zeros((64, 64))
    for c in cells:
        image = tuple(int(x) for x in (step - np.array(c)) % 2)
        for atom in (0, 1):
            i, j = index[c, atom], index[image, 1 - atom]
            inversion[j:j+4, i:i+4] = np.diag([1, -1, -1, -1])
    assert np.allclose(inversion @ H_real, H_real @ inversion)
    p_value, p_vector = np.linalg.eigh(U.T @ inversion @ U)
    assert np.allclose(abs(p_value), 1)
    for parity in (1, -1):
        B = p_vector[:, p_value * parity > 0]
        found = np.linalg.eigvalsh(B.T @ h_cluster @ B)
        expected = levels[table[:, 2] == relation * parity]
        assert len(found) == 4 and np.allclose(found, expected, atol=1e-10)
        parity_levels[name, parity] = found

# On the threefold axis, the rotation together with the mirror planes through the
# axis protects the doublet; at the off-axis point taken here it splits
on_axis = np.linalg.eigvalsh(bloch(0.6 * L_POINT, Es, Ep, V))
off_k = L_POINT + 0.05 * np.array([1, -1, 0])
off_axis = np.linalg.eigvalsh(bloch(off_k, Es, Ep, V))
assert abs(on_axis[3] - on_axis[2]) < 1e-10
off_split = off_axis[3] - off_axis[2]
assert off_split > 1e-3

# Valence edge at the zone centre
gamma = np.linalg.eigvalsh(bloch(np.zeros(3), Es, Ep, V))
assert np.allclose(gamma[1:4], Ep - Vxx, atol=1e-10)

# Bond-length derivative at fixed orbital energies
step = 1e-4
stretched = [np.linalg.eigvalsh(bloch(L_POINT, Es, Ep,
             ETA * energy_unit(bond_nm * np.exp(x)))) for x in (step, -step)]
slope_numeric = (stretched[0] - stretched[1]) / (2 * step)
slope = -2 * (levels - weights * Es - (1 - weights) * Ep)
assert np.allclose(slope_numeric, slope, atol=1e-5)

# Neglected: excited s orbital (does not touch the transverse doublets)
star_energy, star_coupling = 7.0, V[1]
with_star = np.linalg.eigvalsh(bloch(L_POINT, Es, Ep, V,
                                     star=(star_energy, star_coupling)))
for doublet in (Ep - T, Ep + T):
    assert np.sum(abs(with_star - doublet) < 1e-9) == 2

# Neglected: second neighbours
fraction = 0.1
shift_t = 2 * fraction * (V[2] - V[3])
shift_l = -4 * fraction * (V[2] - V[3])
with_second = np.linalg.eigvalsh(bloch(L_POINT, Es, Ep, V, fraction=fraction))
assert np.allclose(with_second,
                   derived_levels(Es, Ep, V, shift_t, shift_l)[:, 0], atol=1e-10)
law_ratio = (np.linalg.norm(BONDS[0]) / np.linalg.norm(SECOND[0]))**2

# Neglected: spin-orbit coupling, lambda L.S on each atom
delta_so = 0.04
lam = 2 * delta_so / 3
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
epsilon = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    epsilon[i, j, k], epsilon[i, k, j] = 1, -1
H_spin = np.kron(H_L, np.eye(2)).astype(complex)
for i in range(3):
    orbital = np.zeros((4, 4), complex)
    orbital[1:, 1:] = -1j * epsilon[i]
    H_spin += lam * np.kron(np.eye(2), np.kron(orbital, pauli[i] / 2))
spin_levels = np.linalg.eigvalsh(H_spin)
so_split = spin_levels[6] - spin_levels[4]
assert abs(so_split - lam) < 0.002

# Neglected: bond vibration. The rms length change is that of one harmonic mode of
# the two-atom relative motion. The mean of T assumes that all four bonds stretch
# alike with fixed directions; a real relative motion stretches them unequally and
# turns them, which can change even the sign of the mean
temperature, mode_eV, mass_u = 300.0, 0.06, 28.0
reduced_mass = mass_u * const.atomic_mass / 2
mode_J = mode_eV * const.e
variance = const.hbar**2 / (2 * reduced_mass * mode_J) / np.tanh(
    mode_J / (2 * const.k * temperature))
relative_rms = np.sqrt(variance) / (bond_nm * 1e-9)
nodes, gauss = np.polynomial.hermite_e.hermegauss(12)
mean_factor = np.sum(gauss * (1 + relative_rms * nodes)**-2) / np.sum(gauss)
# Gaussian moments give 1 + 3 x^2 + 15 x^4 + 105 x^6 + ... for rms change x
mean_series = 1 + 3 * relative_rms**2 + 15 * relative_rms**4
assert abs(mean_factor - mean_series) < 200 * relative_rms**6


def show(label, value, unit_name="eV", digits=3):
    text = " ".join(f"{x:.{digits}f}" for x in np.atleast_1d(value))
    print(f"{label}: {text} {unit_name}".rstrip())


print(f"largest error, 200 random parameter sets: {worst:.1e} eV")
show("bond length d", bond_nm, "nm")
show("Es, Ep", [Es, Ep], digits=1)
show("coefficients ss, sp, pp-sigma, pp-pi", ETA, "(no unit)", 1)
show("hbar^2/(m d^2)", unit)
show("bond couplings ss, sp, pp-sigma, pp-pi", V)
show("Vss, Vsp, Vxx, Vxy", [Vss, Vsp, Vxx, Vxy])
show("transverse coupling T=(Vxx+Vxy)/2", T)
show("longitudinal coupling Vxx/2-Vxy", Vxx / 2 - Vxy)
for sigma in (1, -1):
    show(f"block sigma={sigma:+d}: s entry, p entry, off-diagonal",
         [Es + sigma * Vss / 2, Ep - sigma * (Vxx / 2 - Vxy),
          sigma * np.sqrt(3) * Vsp / 2])
show("eight levels at L, derived", levels)
show("eight levels at L, diagonalized", numeric)
show("sigma of each level", table[:, 2], "(no unit)", 0)
show("s weight of each level", weights, "(no unit)")
for (name, parity), found in parity_levels.items():
    show(f"parity {parity:+d} about {name} bond centre", found)
show("dE/d ln(d) of each level", slope)
show("level change for 1% longer bonds, linear", 0.01 * slope)
show("direct gap at L", levels[4] - levels[3])
show("valence edge at Gamma", gamma[3])
show("valence edge at L minus that at Gamma", levels[3] - gamma[3])
show("off-axis k", off_k, "2pi/a", 2)
show("splitting of lower doublet at off-axis k", off_split)
show("excited s: energy, coupling to p", [star_energy, star_coupling])
show("ten levels with excited s", with_star)
show("shift of fifth level by excited s", with_star[4] - levels[4])
show("second-neighbour fraction assumed", fraction, "(no unit)", 2)
show("its shift of transverse, longitudinal p", [shift_t, shift_l])
show("eight levels with second neighbours", with_second)
show("fraction if d^-2 law is stretched", law_ratio, "(no unit)")
show("transverse shift at that fraction", 2 * law_ratio * (V[2] - V[3]))
show("spin-orbit splitting of free p shell, rough input", delta_so)
show("spin-orbit splitting of lower doublet at L", so_split, digits=4)
show("vibration: temperature", temperature, "K", 0)
show("vibration: mode energy, rough input", mode_eV, digits=2)
show("vibration: atomic mass, rough input", mass_u, "u", 0)
show("rms relative bond-length change", 100 * relative_rms, "%", 2)
show("mean change of T if all four bonds stretch alike", T * (mean_factor - 1), digits=4)
show("rms change of one pp-sigma coupling", 2 * relative_rms * V[2])
print("OK")
```

Running it gives:

```
largest error, 200 random parameter sets: 2.5e-14 eV
bond length d: 0.235 nm
Es, Ep: -7.0 0.0 eV
coefficients ss, sp, pp-sigma, pp-pi: -1.3 1.4 2.2 -0.6 (no unit)
hbar^2/(m d^2): 1.380 eV
bond couplings ss, sp, pp-sigma, pp-pi: -1.794 1.932 3.036 -0.828 eV
Vss, Vsp, Vxx, Vxy: -7.175 4.461 1.840 5.151 eV
transverse coupling T=(Vxx+Vxy)/2: 3.496 eV
longitudinal coupling Vxx/2-Vxy: -4.231 eV
block sigma=+1: s entry, p entry, off-diagonal: -10.587 4.231 3.863 eV
block sigma=-1: s entry, p entry, off-diagonal: -3.413 -4.231 -3.863 eV
eight levels at L, derived: -11.534 -7.707 -3.496 -3.496 0.063 3.496 3.496 5.178 eV
eight levels at L, diagonalized: -11.534 -7.707 -3.496 -3.496 0.063 3.496 3.496 5.178 eV
sigma of each level: 1 -1 1 1 -1 -1 -1 1 (no unit)
s weight of each level: 0.943 0.447 0.000 0.000 0.553 0.000 0.000 0.057 (no unit)
parity +1 about [111] bond centre: -7.707 0.063 3.496 3.496 eV
parity -1 about [111] bond centre: -11.534 -3.496 -3.496 5.178 eV
parity +1 about oblique bond centre: -11.534 -3.496 -3.496 5.178 eV
parity -1 about oblique bond centre: -7.707 0.063 3.496 3.496 eV
dE/d ln(d) of each level: 9.862 9.152 6.991 6.991 -7.864 -6.991 -6.991 -11.149 eV
level change for 1% longer bonds, linear: 0.099 0.092 0.070 0.070 -0.079 -0.070 -0.070 -0.111 eV
direct gap at L: 3.559 eV
valence edge at Gamma: -1.840 eV
valence edge at L minus that at Gamma: -1.656 eV
off-axis k: 0.55 0.45 0.50 2pi/a
splitting of lower doublet at off-axis k: 0.051 eV
excited s: energy, coupling to p: 7.000 1.932 eV
ten levels with excited s: -11.582 -8.277 -3.496 -3.496 -0.690 2.251 3.496 3.496 8.323 9.975 eV
shift of fifth level by excited s: -0.753 eV
second-neighbour fraction assumed: 0.10 (no unit)
its shift of transverse, longitudinal p: 0.773 -1.545 eV
eight levels with second neighbours: -11.630 -8.635 -2.723 -2.723 -0.554 3.729 4.268 4.268 eV
fraction if d^-2 law is stretched: 0.375 (no unit)
transverse shift at that fraction: 2.898 eV
spin-orbit splitting of free p shell, rough input: 0.040 eV
spin-orbit splitting of lower doublet at L: 0.0267 eV
vibration: temperature: 300 K
vibration: mode energy, rough input: 0.06 eV
vibration: atomic mass, rough input: 28 u
rms relative bond-length change: 2.34 %
mean change of T if all four bonds stretch alike: 0.0058 eV
rms change of one pp-sigma coupling: 0.142 eV
OK
```
